# Worst-case oxide loss when a non-uniform nitride film clears: a program that tests the result

```python
"""Oxide lost under a nitride film when the last nitride clears.

Result under test: loss = 2 d (u + v) / (S (1 - v)), where
  d = nominal nitride thickness (nm)
  u = fractional half-range of thickness over the wafer
  v = fractional half-range of nitride etch rate over the wafer
  S = local ratio of nitride etch rate to oxide etch rate
The tests march a layer stack in time at many sites and do not use the
formula to find the clearing time, the largest loss or the worst site.
"""
import numpy as np
from scipy import constants

# Film and process; the rate, temperature and pad oxide are rough values.
d, u, v, S = 100.0, 0.05, 0.03, 50.0
rate = 5.0                 # nm/min
bath_temperature = 433.0   # K
pad_oxide = 10.0           # nm
time_step = 0.002          # min

# Rough model values for the neglected effects.
overetch_fraction = 0.10
skin_thickness = 1.0       # nm
low_selectivity = 30.0
energy_nitride, energy_oxide = 1.0, 1.2   # eV
bath_shift = 5.0           # K
oxide_density = 2.2        # g/cm3
oxide_molar_mass = 60.08   # g/mol
k_ev = constants.k / constants.e


def march(nitride, nitride_rate, oxide_rate, skin=0.0, overetch=0.0):
    """Etch skin, nitride and oxide in turn; return end time and losses."""
    nitride_left = np.array(nitride, dtype=float)
    skin_left = np.zeros_like(nitride_left) + skin
    loss = np.zeros_like(nitride_left)
    steps = 0
    while np.any(nitride_left > 0):
        on_skin = skin_left > 0
        on_nitride = ~on_skin & (nitride_left > 0)
        on_oxide = ~on_skin & ~on_nitride
        skin_left -= on_skin * oxide_rate * time_step
        nitride_left -= on_nitride * nitride_rate * time_step
        loss += on_oxide * oxide_rate * time_step
        steps += 1
    extra_steps = int(round(overetch * steps))
    loss += extra_steps * oxide_rate * time_step
    return steps * time_step, loss


def check(marched_loss, formula_loss, oxide_rate):
    """Each layer boundary is blurred by about one time step."""
    tolerance = 4 * time_step * np.max(oxide_rate)
    assert abs(np.max(marched_loss) - formula_loss) < tolerance


# All combinations of thickness and rate on a grid that holds the corners.
thickness_axis = d * np.linspace(1 - u, 1 + u, 21)
factor_axis = np.linspace(1 - v, 1 + v, 21)
thickness, factor = np.meshgrid(thickness_axis, factor_axis, indexing="ij")
local_rate = rate * factor
local_oxide_rate = local_rate / S

# Main result, worst site and clearing time.
loss_main = 2 * d * (u + v) / (S * (1 - v))
first_clear = d * (1 - u) / (rate * (1 + v))
last_clear = d * (1 + u) / (rate * (1 - v))
fast_oxide_rate = rate * (1 + v) / S
end_time, losses = march(thickness, local_rate, local_oxide_rate)
marched_main = losses.max()
check(losses, loss_main, local_oxide_rate)
assert abs(end_time - last_clear) < 2 * time_step
worst = np.unravel_index(np.argmax(losses), losses.shape)
assert worst == (0, len(factor_axis) - 1)   # thinnest film, fastest etch

# The nominal rate drops out.
_, losses = march(thickness, 8.0 * factor, 8.0 * factor / S)
check(losses, loss_main, 8.0 * factor / S)

# Same oxide rate at every site.
loss_uniform = 2 * d * (u + v) / (S * (1 - v**2))
uniform_rate = np.full_like(thickness, rate / S)
_, losses = march(thickness, local_rate, uniform_rate)
check(losses, loss_uniform, uniform_rate)

# Rate error shared by the whole wafer, slow and fast.
loss_common = 2 * d * u / S
for shared in (1 - v, 1 + v):
    shared_rate = np.full_like(thickness_axis, rate * shared)
    _, losses = march(thickness_axis, shared_rate, shared_rate / S)
    check(losses, loss_common, shared_rate / S)

# Thick sites are also the fast sites.
loss_matched = 2 * d * (u - v) / (S * (1 + v))
_, losses = march(thickness_axis, rate * factor_axis, rate * factor_axis / S)
check(losses, loss_matched, rate * factor_axis / S)

# Deliberate overetch after the last clearing.
extra_overetch = overetch_fraction * last_clear * fast_oxide_rate
_, losses = march(thickness, local_rate, local_oxide_rate,
                  overetch=overetch_fraction)
check(losses, loss_main + extra_overetch, local_oxide_rate)

# Oxidized skin on the nitride, uniform or only on the thick slow site.
extra_skin = skin_thickness * 2 * v / (1 - v)
_, losses = march(thickness, local_rate, local_oxide_rate, skin_thickness)
check(losses, loss_main + extra_skin, local_oxide_rate)
extra_patch = skin_thickness * (1 + v) / (1 - v)
patch = np.zeros_like(thickness)
patch[-1, 0] = skin_thickness
_, losses = march(thickness, local_rate, local_oxide_rate, patch)
check(losses, loss_main + extra_patch, local_oxide_rate)

# Bath with lower selectivity.
loss_low = 2 * d * (u + v) / (low_selectivity * (1 - v))
_, losses = march(thickness, local_rate, local_rate / low_selectivity)
check(losses, loss_low, local_rate / low_selectivity)


def thermal_factor(energy, temperature):
    """Arrhenius rate relative to the rate at the bath temperature."""
    return np.exp(energy / k_ev * (1 / bath_temperature - 1 / temperature))


# Rate spread caused wholly by temperature differences between sites.
site_temperature = 1 / (1 / bath_temperature
                        - k_ev * np.log(factor) / energy_nitride)
hot_site_shift = site_temperature.max() - bath_temperature
thermal_oxide = rate / S * thermal_factor(energy_oxide, site_temperature)
loss_thermal = loss_main * (1 + v)**(energy_oxide / energy_nitride - 1)
_, losses = march(thickness, local_rate, thermal_oxide)
check(losses, loss_thermal, thermal_oxide)

# Whole bath hotter: both rates rise, the selectivity falls.
hot = bath_temperature + bath_shift
hot_selectivity = S / thermal_factor(energy_oxide - energy_nitride, hot)
loss_hot = 2 * d * (u + v) / (hot_selectivity * (1 - v))
hot_nitride = local_rate * thermal_factor(energy_nitride, hot)
hot_oxide = local_oxide_rate * thermal_factor(energy_oxide, hot)
_, losses = march(thickness, hot_nitride, hot_oxide)
check(losses, loss_hot, hot_oxide)

# Length belonging to one SiO2 unit, from density.
unit_volume_cm3 = oxide_molar_mass / (oxide_density * constants.N_A)
unit_length = unit_volume_cm3**(1 / 3) * 1e7   # nm

print(f"nominal nitride thickness: {d:.0f} nm")
print(f"thickness half-range: {100*u:.0f} percent")
print(f"rate half-range: {100*v:.0f} percent")
print(f"selectivity: {S:.0f}")
print(f"nominal nitride rate (rough): {rate:.1f} nm/min")
print(f"bath temperature (rough): {bath_temperature:.0f} K")
print(f"pad oxide (rough): {pad_oxide:.0f} nm")
print(f"thinnest nitride: {d*(1-u):.1f} nm")
print(f"thickest nitride: {d*(1+u):.1f} nm")
print(f"slowest nitride rate: {rate*(1-v):.2f} nm/min")
print(f"fastest nitride rate: {rate*(1+v):.2f} nm/min")
print(f"first clearing: {first_clear:.3f} min")
print(f"last clearing: {last_clear:.3f} min")
print(f"longest oxide exposure: {last_clear-first_clear:.3f} min")
print(f"oxide rate at fast site: {fast_oxide_rate:.3f} nm/min")
print(f"WORST-CASE OXIDE LOSS: {loss_main:.4f} nm")
print(f"same in angstrom: {10*loss_main:.2f} angstrom")
print(f"loss from time marching: {marched_main:.4f} nm")
print(f"marching time step: {time_step:.3f} min")
print(f"share of pad oxide lost: {100*loss_main/pad_oxide:.1f} percent")
print(f"small-spread estimate: {2*d*(u+v)/S:.4f} nm")
print(f"half count, from nominal clearing: {d*(u+v)/S:.4f} nm")
print(f"loss, uniform oxide rate: {loss_uniform:.4f} nm")
print(f"loss, rate error common to wafer: {loss_common:.4f} nm")
print(f"loss, thick sites also fast: {loss_matched:.4f} nm")
print(f"overetch: {100*overetch_fraction:.0f} percent of clearing time")
print(f"extra loss from overetch: {extra_overetch:.4f} nm")
print(f"total loss with overetch: {loss_main+extra_overetch:.4f} nm")
print(f"oxidized skin thickness: {skin_thickness:.1f} nm")
print(f"extra loss, uniform skin: {extra_skin:.4f} nm")
print(f"extra loss, skin on slow thick site: {extra_patch:.4f} nm")
print(f"low selectivity: {low_selectivity:.0f}")
print(f"loss at low selectivity: {loss_low:.4f} nm")
print(f"nitride activation energy (rough): {energy_nitride:.1f} eV")
print(f"oxide activation energy (rough): {energy_oxide:.1f} eV")
print(f"site heating for fastest rate: {hot_site_shift:.2f} K")
print(f"loss, thermal rate spread: {loss_thermal:.4f} nm")
print(f"bath shift: {bath_shift:.0f} K")
print(f"selectivity in hotter bath: {hot_selectivity:.1f}")
print(f"loss in hotter bath: {loss_hot:.4f} nm")
print(f"oxide density (rough): {oxide_density:.1f} g/cm3")
print(f"length per SiO2 unit: {unit_length:.3f} nm")
print(f"loss in SiO2 unit lengths: {loss_main/unit_length:.2f}")
print("tests ok")
```

Printed output:

```
nominal nitride thickness: 100 nm
thickness half-range: 5 percent
rate half-range: 3 percent
selectivity: 50
nominal nitride rate (rough): 5.0 nm/min
bath temperature (rough): 433 K
pad oxide (rough): 10 nm
thinnest nitride: 95.0 nm
thickest nitride: 105.0 nm
slowest nitride rate: 4.85 nm/min
fastest nitride rate: 5.15 nm/min
first clearing: 18.447 min
last clearing: 21.649 min
longest oxide exposure: 3.203 min
oxide rate at fast site: 0.103 nm/min
WORST-CASE OXIDE LOSS: 0.3299 nm
same in angstrom: 3.30 angstrom
loss from time marching: 0.3298 nm
marching time step: 0.002 min
share of pad oxide lost: 3.3 percent
small-spread estimate: 0.3200 nm
half count, from nominal clearing: 0.1600 nm
loss, uniform oxide rate: 0.3203 nm
loss, rate error common to wafer: 0.2000 nm
loss, thick sites also fast: 0.0777 nm
overetch: 10 percent of clearing time
extra loss from overetch: 0.2230 nm
total loss with overetch: 0.5529 nm
oxidized skin thickness: 1.0 nm
extra loss, uniform skin: 0.0619 nm
extra loss, skin on slow thick site: 1.0619 nm
low selectivity: 30
loss at low selectivity: 0.5498 nm
nitride activation energy (rough): 1.0 eV
oxide activation energy (rough): 1.2 eV
site heating for fastest rate: 0.48 K
loss, thermal rate spread: 0.3319 nm
bath shift: 5 K
selectivity in hotter bath: 47.0
loss in hotter bath: 0.3507 nm
oxide density (rough): 2.2 g/cm3
length per SiO2 unit: 0.357 nm
loss in SiO2 unit lengths: 0.93
tests ok
```
